**Force-theorem exchange against the relaxed transverse response**

The program examines \(J_{ij}=-(T/4)\sum_\omega\Delta^2G^\uparrow_{ij}G^\downarrow_{ji}\), where \(\Delta=\Sigma_\downarrow-\Sigma_\uparrow\) is the spin splitting of a local self-energy and \(G^\sigma_{ij}\) are intersite Green functions. The resulting magnon energy \(\omega_{\rm MFT}=(4/m)[J(0)-J(q)]\), with \(m\) the moment per site, is compared with the static response energy \(m/\chi(q)\) and, for an instantaneous interaction, with the magnon pole. The program asserts that the stiffnesses agree, that the zone-boundary energies differ by more than 5%, and that for the retarded interaction the difference from the static response grows close to \(q^4\). It also asserts that \(J_{ij}\) matches finite rotations of two self-energies on a 27-site cluster, that a nonlinear spiral calculation reproduces the static response for instantaneous \(U\), and that the \(q=0\) response matrix has a Goldstone mode. Two further assertions concern the leading errors at large splitting. The output gives a common stiffness of \(0.339\,ta^2\) for the instantaneous and \(0.273\,ta^2\) for the retarded interaction. At the zone boundary the force theorem lies 11% below the pole in the first case and 18% below the static response in the second.

## Program and output

```python
# Result under test: for a ferromagnet with local self-energy Sigma_s(iw),
#   J_ij = -(T/4) sum_w Delta^2 Gup_ij Gdn_ji,   Delta = Sigma_dn - Sigma_up,
#   E = -sum_{i != j} J_ij e_i.e_j,   omega_MFT(q) = (4/m) [J(0) - J(q)],
# has the same q^2 coefficient as the relaxed transverse response, but
# differs from it at short wavelength.
# Energies in units of the hopping t, lengths in lattice constants a.
# m = n_up - n_dn; omega_st = m / chi(q) with chi the static transverse
# response; pole = root of 1 = U chi0(q, omega) for an instantaneous U.
import numpy as np
from scipy.optimize import brentq, fsolve
from scipy.special import expit

T, FILL, U, U_SCR, W_SCR = 0.15, 0.2, 40.0, 32.0, 10.0
L = 24
k = 2 * np.pi * np.arange(L) / L
plane = np.round(-2 * (np.cos(k)[:, None] + np.cos(k)[None, :]), 12)
e_plane, counts = np.unique(plane, return_counts=True)
wk = np.repeat(counts / L**2, L) / L


def band(q):
    """Band energies at k + (0,0,q), with k weights wk."""
    return (e_plane[:, None] - 2 * np.cos(k + q)[None, :]).ravel()


E0 = band(0.0)


def fermi(e):
    return expit(-e / T)


# ---------- case A: instantaneous interaction, Fermi functions ----------
def static_state(u):
    delta = u * FILL
    for _ in range(200):
        mu = brentq(lambda x: wk @ (fermi(E0 - x) + fermi(E0 + delta - x))
                    - FILL, -20, delta + 20, xtol=1e-13)
        m = wk @ (fermi(E0 - mu) - fermi(E0 + delta - mu))
        change = abs(u * m - delta)
        delta = u * m
        if change < 1e-12:
            break
    assert change < 1e-9
    return mu, m, delta


def static_magnons(u, state, q):
    mu, m, delta = state

    def chi0(p, w):
        ep = band(p)
        return wk @ ((fermi(E0 - mu) - fermi(ep + delta - mu))
                     / (ep + delta - w - E0))
    mft = delta**2 / m * (chi0(0.0, 0.0) - chi0(q, 0.0))
    relaxed = m * (1 / chi0(q, 0.0) - u)
    pole = brentq(lambda w: 1 - u * chi0(q, w), -1.0, delta - 4.5,
                  xtol=1e-13)
    return np.array([mft, relaxed, pole])


def stiffness(func, q=0.1):
    """q -> 0 limit of omega/q^2, removing the q^2 correction."""
    return (4 * func(q) / q**2 - func(2 * q) / (2 * q)**2) / 3


state_a = static_state(U)
mu_a, m_a, delta_a = state_a
zone_a = static_magnons(U, state_a, np.pi)
D_a = stiffness(lambda q: static_magnons(U, state_a, q))
assert D_a[0] > 0
assert np.allclose(D_a, D_a[0], rtol=2e-3)
assert abs(zone_a[2] / zone_a[0] - 1) > 0.05
assert np.isclose(zone_a[1], zone_a[0] / (1 - zone_a[0] / delta_a),
                  rtol=1e-8)

# nonlinear self-consistent spiral in a small transverse field, q = pi
field = 0.01
n_up_a = (FILL + m_a) / 2
E_pi = band(np.pi)


def spiral_residual(p):
    mu, n_up, chi = p
    ham = np.zeros((len(E0), 2, 2))
    ham[:, 0, 0] = E0 - U * n_up
    ham[:, 1, 1] = E_pi - U * (FILL - n_up)
    ham[:, 0, 1] = ham[:, 1, 0] = -(U * chi * field + field)
    ev, vec = np.linalg.eigh(ham)
    rho = np.einsum('k,kan,kn,kbn->ab', wk, vec, fermi(ev - mu), vec)
    return [rho[0, 0] + rho[1, 1] - FILL, rho[0, 0] - n_up,
            rho[0, 1] / field - chi]


guess = [mu_a - U * n_up_a, n_up_a, 0.8 * m_a / zone_a[1]]
sol = fsolve(spiral_residual, guess, xtol=1e-11)
assert np.max(np.abs(spiral_residual(sol))) < 1e-7
spiral_energy = m_a / sol[2]
assert np.isclose(spiral_energy, zone_a[1], rtol=2e-3)

# large-splitting limits of the zone-boundary errors
U_BIG = 2000.0
state_big = static_state(U_BIG)
big = static_magnons(U_BIG, state_big, np.pi)
occ = wk * fermi(E0 - state_big[0]) / FILL
x_mean = occ @ (E_pi - E0)
x_var = occ @ (E_pi - E0)**2 - x_mean**2
lim1 = (big[2] - big[0]) * state_big[2] / x_mean**2
lim2 = (big[1] - big[2]) * state_big[2]**2 / (x_mean * x_var)
assert abs(lim1 - 1) < 0.05 and abs(lim2 - 1) < 0.05

# ---------- case B: retarded interaction, Matsubara frequencies ----------
N = 160
w_pos = np.pi * T * (2 * np.arange(N) + 1)
wt_pos = np.ones(N)
# the last frequency also carries the 1/w^2 tail of all higher ones
wt_pos[-1] += w_pos[-1]**2 / ((2 * np.pi * T)**2 * N)
w_all = np.concatenate([-w_pos[::-1], w_pos])
wt = np.concatenate([wt_pos[::-1], wt_pos])
eps, inverse = np.unique(np.round(E0, 11), return_inverse=True)
w_eps = np.bincount(inverse.ravel(), weights=wk)


def both_signs(g):
    return np.concatenate([np.conj(g[::-1]), g])


def kernel(u_low):
    nu = w_all[:, None] - w_all[None, :]
    retarded = -(U - u_low) * W_SCR**2 / (nu**2 + W_SCR**2)
    for edge in (0, -1):     # the tail point feels only the bare part
        retarded[edge, :] = 0
        retarded[:, edge] = 0
    return U + retarded


def local_g(mu, sig):
    return (1 / ((1j * w_pos + mu - sig)[:, None] - eps)) @ w_eps


def density(g):
    return 0.5 + 2 * T * (wt_pos @ g.real)


def solve_fock(w_int):
    s_up = np.full(N, -U * FILL, dtype=complex)
    s_dn = np.zeros(N, dtype=complex)
    for _ in range(300):
        mu = brentq(lambda x: density(local_g(x, s_up))
                    + density(local_g(x, s_dn)) - FILL, -40, 20, xtol=1e-13)
        g_up, g_dn = local_g(mu, s_up), local_g(mu, s_dn)
        new_up = -w_int[N:] @ (T * wt * both_signs(g_up)) - U / 2
        new_dn = -w_int[N:] @ (T * wt * both_signs(g_dn)) - U / 2
        err = max(np.abs(new_up - s_up).max(), np.abs(new_dn - s_dn).max())
        s_up, s_dn = new_up, new_dn
        if err < 1e-11:
            break
    assert err < 1e-9
    return mu, s_up, s_dn, density(g_up) - density(g_dn)


def bubble(sol_b, q):
    mu, s_up, s_dn, _ = sol_b
    g_up = 1 / ((1j * w_pos + mu - s_up)[:, None] - E0)
    g_dn = 1 / ((1j * w_pos + mu - s_dn)[:, None] - band(q))
    return both_signs((g_up * g_dn) @ wk)


def fock_magnons(sol_b, w_int, q):
    m = sol_b[3]
    split = both_signs(sol_b[2] - sol_b[1])
    pi_q = bubble(sol_b, q)
    mft = (T / m * (wt @ (split**2 * (pi_q - bubble(sol_b, 0.0))))).real
    mat = np.eye(2 * N) + T * pi_q[:, None] * w_int * wt[None, :]
    chi = (T * wt @ np.linalg.solve(mat, -pi_q)).real
    return np.array([mft, m / chi])


# the Matsubara code must reproduce the Fermi-function results of case A
w_flat = kernel(U)
flat = solve_fock(w_flat)
flat_zone = fock_magnons(flat, w_flat, np.pi)
assert np.isclose(flat[3], m_a, rtol=3e-3)
assert np.allclose(flat_zone, zone_a[:2], rtol=5e-3)

w_ret = kernel(U_SCR)
sol_b = solve_fock(w_ret)
mu_b, s_up, s_dn, m_b = sol_b
split_b = s_dn - s_up
# Goldstone mode: the q = 0 response matrix has a zero eigenvalue
mat0 = np.eye(2 * N) + T * bubble(sol_b, 0.0)[:, None] * w_ret * wt[None, :]
goldstone = np.abs(np.linalg.eigvals(mat0)).min()
assert goldstone < 1e-6
D_b = stiffness(lambda q: fock_magnons(sol_b, w_ret, q))
zone_b = fock_magnons(sol_b, w_ret, np.pi)
assert D_b[0] > 0 and np.isclose(D_b[0], D_b[1], rtol=2e-3)
assert abs(zone_b[1] / zone_b[0] - 1) > 0.05
gap = [np.subtract(*fock_magnons(sol_b, w_ret, q)[::-1]) for q in (0.2, 0.4)]
power = np.log2(gap[1] / gap[0])
assert abs(power - 4) < 0.2

# real-space exchange from intersite Green functions
c = np.cos(k)
e_grid = -2 * (c[:, None, None] + c[None, :, None] + c[None, None, :])
J = np.zeros((L, L, L))
for n in range(N):
    g_up = np.fft.ifftn(1 / (1j * w_pos[n] + mu_b - s_up[n] - e_grid))
    g_dn = np.fft.ifftn(1 / (1j * w_pos[n] + mu_b - s_dn[n] - e_grid))
    J -= T / 2 * wt_pos[n] * (split_b[n]**2 * g_up * g_dn).real
Rz = np.fft.fftfreq(L) * L
D_real = 2 / m_b * np.sum(J * Rz**2)
zone_real = 4 / m_b * np.sum(J * (1 - np.cos(np.pi * Rz)))
assert np.isclose(D_real, D_b[0], rtol=1e-2)
assert np.isclose(zone_real, zone_b[0], rtol=1e-4)

# cluster of 27 sites: finite rotations of two self-energies, determinants
M = 3
hop = np.zeros((M**3, M**3))
for site in range(M**3):
    xyz = np.array(np.unravel_index(site, (M, M, M)))
    for axis in range(3):
        nxt = xyz.copy()
        nxt[axis] = (nxt[axis] + 1) % M
        other = np.ravel_multi_index(tuple(nxt), (M, M, M))
        hop[site, other] = hop[other, site] = -1.0
sx, sz = np.array([[0, 1], [1, 0]]), np.diag([1, -1])


def cluster_omega(angle_i, angle_j):
    angles = np.zeros(M**3)
    angles[0], angles[1] = angle_i, angle_j
    direction = (np.kron(np.diag(np.sin(angles)), sx)
                 + np.kron(np.diag(np.cos(angles)), sz))
    scalar = 1j * w_pos + mu_b - (s_up + s_dn) / 2
    inv_g = (scalar[:, None, None] * np.eye(2 * M**3)
             - np.kron(hop, np.eye(2))
             + split_b[:, None, None] / 2 * direction)
    return -2 * T * (wt_pos @ np.linalg.slogdet(inv_g)[1])


theta = 0.03
J_rot = -(cluster_omega(theta, theta)
          - cluster_omega(theta, -theta)) / (4 * theta**2)
one = np.eye(M**3)
gc_up = np.linalg.inv((1j * w_pos + mu_b - s_up)[:, None, None] * one - hop)
gc_dn = np.linalg.inv((1j * w_pos + mu_b - s_dn)[:, None, None] * one - hop)
J_green = -T / 2 * (wt_pos @ (split_b**2 * gc_up[:, 0, 1]
                              * gc_dn[:, 1, 0]).real)
assert np.isclose(J_rot, J_green, rtol=5e-3)

# ---------- output ----------
print(f"temperature {T} t, filling {FILL} electrons per site")
print(f"bare interaction {U} t, screened {U_SCR} t, "
      f"screening energy {W_SCR} t")
print("CASE A, instantaneous interaction")
print(f"moment m = {m_a:.5f} per site, splitting Delta = {delta_a:.4f} t")
print(f"stiffness, force theorem   = {D_a[0]:.5f} t a^2")
print(f"stiffness, static response = {D_a[1]:.5f} t a^2")
print(f"stiffness, magnon pole     = {D_a[2]:.5f} t a^2")
print("q a/pi, omega_MFT, omega_st, omega_pole (t):")
for frac in (0.125, 0.25, 0.5, 0.75, 1.0):
    row = static_magnons(U, state_a, frac * np.pi)
    print(f"  {frac:5.3f}  {row[0]:.4f}  {row[1]:.4f}  {row[2]:.4f}")
print(f"zone boundary, force theorem / pole = {zone_a[0]/zone_a[2]:.4f}")
print(f"zone boundary, nonlinear spiral m/chi = {spiral_energy:.4f} t")
print(f"large-splitting test at U = {U_BIG:.0f} t, "
      f"Delta = {state_big[2]:.1f} t:")
print(f"  mean x = {x_mean:.4f} t, variance of x = {x_var:.4f} t^2")
print(f"  (pole - MFT) Delta / mean^2 = {lim1:.4f}")
print(f"  (static - pole) Delta^2 / (mean var) = {lim2:.4f}")
print("CASE B, retarded interaction")
print(f"moment m = {m_b:.5f} per site")
print(f"Re Delta at lowest frequency {w_pos[0]:.3f} t: "
      f"{split_b[0].real:.4f} t")
print(f"Re Delta at frequency {w_pos[-2]:.1f} t: {split_b[-2].real:.4f} t")
print(f"J(1,0,0) = {J[1, 0, 0]:.6f} t")
print(f"J(1,1,0) = {J[1, 1, 0]:.6f} t")
print(f"J(1,1,1) = {J[1, 1, 1]:.6f} t")
print(f"J(2,0,0) = {J[2, 0, 0]:.6f} t")
print(f"stiffness, force theorem   = {D_b[0]:.5f} t a^2")
print(f"stiffness, static response = {D_b[1]:.5f} t a^2")
print(f"stiffness, real-space sum  = {D_real:.5f} t a^2")
print("q a/pi, omega_MFT, omega_st (t):")
for frac in (0.125, 0.25, 0.5, 0.75, 1.0):
    row = fock_magnons(sol_b, w_ret, frac * np.pi)
    print(f"  {frac:5.3f}  {row[0]:.4f}  {row[1]:.4f}")
print(f"zone boundary, force theorem / static = {zone_b[0]/zone_b[1]:.4f}")
print(f"power of q in omega_st - omega_MFT = {power:.3f}")
print(f"smallest eigenvalue of q = 0 response matrix = {goldstone:.1e}")
print(f"27-site cluster J, finite rotation = {J_rot:.6f} t")
print(f"27-site cluster J, Green functions = {J_green:.6f} t")
print("finished without a failed check")
```

Output:

```
temperature 0.15 t, filling 0.2 electrons per site
bare interaction 40.0 t, screened 32.0 t, screening energy 10.0 t
CASE A, instantaneous interaction
moment m = 0.20000 per site, splitting Delta = 8.0000 t
stiffness, force theorem   = 0.33939 t a^2
stiffness, static response = 0.33939 t a^2
stiffness, magnon pole     = 0.33939 t a^2
q a/pi, omega_MFT, omega_st, omega_pole (t):
  0.125  0.0518  0.0521  0.0519
  0.250  0.2009  0.2060  0.2026
  0.500  0.7053  0.7734  0.7313
  0.750  1.2441  1.4732  1.3531
  1.000  1.4795  1.8152  1.6622
zone boundary, force theorem / pole = 0.8901
zone boundary, nonlinear spiral m/chi = 1.8150 t
large-splitting test at U = 2000 t, Delta = 400.0 t:
  mean x = 2.2780 t, variance of x = 3.4467 t^2
  (pole - MFT) Delta / mean^2 = 0.9831
  (static - pole) Delta^2 / (mean var) = 1.0020
CASE B, retarded interaction
moment m = 0.19994 per site
Re Delta at lowest frequency 0.471 t: 7.6633 t
Re Delta at frequency 149.4 t: 7.9825 t
J(1,0,0) = 0.012636 t
J(1,1,0) = 0.000848 t
J(1,1,1) = -0.000103 t
J(2,0,0) = 0.000098 t
stiffness, force theorem   = 0.27320 t a^2
stiffness, static response = 0.27320 t a^2
stiffness, real-space sum  = 0.27320 t a^2
q a/pi, omega_MFT, omega_st (t):
  0.125  0.0417  0.0420
  0.250  0.1618  0.1659
  0.500  0.5697  0.6230
  0.750  1.0078  1.1875
  1.000  1.1999  1.4635
zone boundary, force theorem / static = 0.8199
power of q in omega_st - omega_MFT = 3.984
smallest eigenvalue of q = 0 response matrix = 2.2e-12
27-site cluster J, finite rotation = 0.018383 t
27-site cluster J, Green functions = 0.018385 t
finished without a failed check
```
